# The Statistical Equilibrium Constant 4/9 for Halide Exchange in TiCl2Br2

## A case that can be counted by hand

Take two titanium atoms, each with four equivalent ligand sites at the corners of a tetrahedron, and distribute four Cl and four Br atoms over the eight sites. Suppose that every placement is equally probable. The first molecule has two Cl atoms, and therefore so does the second, in

\[
\binom42\binom42=6\cdot 6=36
\]

placements. The first has three Cl atoms and the second has one in

\[
\binom43\binom41=4\cdot 4=16
\]

placements. The ratio is \(16/36=4/9\).

The same ratio holds in a large gas. If each site carries Cl with probability \(p\), independently of the others, the fraction of molecules with \(n\) Cl atoms is \(x_n=\binom4n p^n(1-p)^{4-n}\). Then

\[
\frac{x_3x_1}{x_2^2}=\frac{4p^3(1-p)\cdot 4p(1-p)^3}{36\,p^4(1-p)^4}=\frac49 ,
\]

for every \(p\) strictly between 0 and 1. This is the equilibrium constant of

\[
2\,\mathrm{TiCl_2Br_2}\rightleftharpoons \mathrm{TiCl_3Br}+\mathrm{TiClBr_3}
\]

for random placement. Two questions remain: how the counts 6, 4 and 4 are related to rotational symmetry, and when real molecules, with unequal masses and bond lengths, behave as if placement were random.

## Definitions and assumptions

Let \(n\) be the number of Cl atoms in \(\mathrm{TiCl}_n\mathrm{Br}_{4-n}\), and \(N_n\) the number of such molecules in a volume \(\mathcal V\) at temperature \(T\). The equilibrium constant is

\[
K=\frac{N_3N_1}{N_2^2}.
\]

In an ideal gas each partial pressure is \(N_nkT/\mathcal V\), so \(K\) is also the ratio of partial pressures. Two molecules become two, so the factors \(kT/\mathcal V\) cancel and \(K\) is dimensionless.

The **symmetry number** \(\sigma_n\) is the number of proper rotations, the identity included, that carry the rigid molecule into itself when like atoms are not distinguished. Reflections are not counted, because no turning of a rigid, non-planar molecule moves every atom as a reflection does.

The assumptions are these.

**A1.** The gas is ideal, the nuclei move classically, and each molecule is in a single, non-degenerate electronic state.

**A2.** The potential energy of a molecule, measured from separated atoms, is
\[
U=\sum_{i=1}^4 u_{a_i}(r_i)+W(\mathbf s_1,\mathbf s_2,\mathbf s_3,\mathbf s_4).
\]
Here \(a_i\) is the kind of ligand \(i\) (Cl or Br), \(r_i\) its distance from Ti, and \(\mathbf s_i\) the unit vector from Ti towards it. The function \(W\) is the same for all the molecules and does not depend on which ligand is which.

**A3.** \(W\) is lowest for the regular tetrahedron. A ligand counts as bound when \(r_i\) is below a cutoff that depends only on its kind.

A2 lets Cl and Br differ in bond energy, bond length and stretching stiffness. It also fixes the exchange energy. The minimum of \(U\) is \(nu_{\mathrm{Cl}}^{\min}+(4-n)u_{\mathrm{Br}}^{\min}+W^{\min}\), which is linear in \(n\), so products minus reactants give zero.

## Theorem

*Under A1 to A3,*

\[
K=\frac{\sigma_2^2}{\sigma_3\sigma_1}=\frac{2^2}{3\cdot3}=\frac49
\]

*at every temperature and pressure for which the assumptions hold.*

The proof uses three lemmas.

### Lemma 1: symmetry numbers

*For \(n=0,\dots,4\), \(\sigma_n=n!(4-n)!/2\), that is 12, 3, 2, 3, 12.*

**Proof.** A regular tetrahedron has twelve proper rotations:

- the identity;
- eight rotations by \(\pm120^\circ\) about the four bond axes, each of which cycles three ligands;
- three half turns, each of which exchanges the ligands in two pairs.

A cycle of three is two successive exchanges, and a half turn is also two exchanges, so all twelve are even permutations. Four objects have \(4!/2=12\) even permutations. The proper rotations are therefore precisely the even permutations.

A rotation is a symmetry of \(\mathrm{TiCl}_n\mathrm{Br}_{4-n}\) when it permutes Cl with Cl and Br with Br. There are \(n!(4-n)!\) such permutations. Among four ligands of two kinds at least two are alike. Following a permutation by the exchange of these two turns even into odd and odd into even, so the permutations fall into pairs and half of them are even. Hence \(\sigma_n=n!(4-n)!/2\). Unequal Ti–Cl and Ti–Br lengths do not spoil these rotations, since they move each ligand only to a place held by a like ligand. ∎

The rotations are easy to see. In TiCl3Br they are the identity and the turns by \(\pm120^\circ\) about the Ti–Br bond. In TiCl2Br2 they are the identity and the half turn that exchanges the two Cl atoms and, at once, the two Br atoms.

The lemma also explains the opening count. The number of placements of \(n\) Cl atoms on four sites is

\[
\binom4n=\frac{24}{n!(4-n)!}=\frac{12}{\sigma_n},
\]

which gives \(12/2=6\) and \(12/3=4\). A high symmetry number means few distinguishable placements. Counting placements and dividing by symmetry numbers are thus two forms of one correction, and only one of them may be applied.

### Lemma 2: equilibrium and the molecular partition function

*Let*

\[
q_n=\frac{\lambda_{\mathrm{Ti}}\lambda_{\mathrm{Cl}}^{\,n}\lambda_{\mathrm{Br}}^{\,4-n}}{n!(4-n)!}\,Z_n,
\qquad
\lambda_a=\left(\frac{2\pi m_akT}{h^2}\right)^{3/2},
\]

*where \(Z_n=\int e^{-U/kT}\,d^{15}x\) runs over the positions of five labelled atoms forming a bound molecule. Then \(K=q_3q_1/q_2^2\).*

**Proof.** For each atom the momentum integral is a product of three Gaussian integrals,

\[
\frac1{h^3}\int e^{-p^2/2m_akT}\,d^3p=\frac{(2\pi m_akT)^{3/2}}{h^3}=\lambda_a .
\]

A nuclear-spin multiplicity, if wanted, is one more constant per atom and can be absorbed in \(\lambda_a\).

Let the gas contain \(A_{\mathrm{Ti}}\), \(A_{\mathrm{Cl}}\) and \(A_{\mathrm{Br}}\) atoms. Its classical partition function is an integral over labelled atoms divided by \(A_{\mathrm{Ti}}!A_{\mathrm{Cl}}!A_{\mathrm{Br}}!\), because exchanging identical atoms gives no new state. For given numbers \(N_n\), the labelled atoms can be allotted to molecules in

\[
\frac{A_{\mathrm{Ti}}!\,A_{\mathrm{Cl}}!\,A_{\mathrm{Br}}!}{\prod_n N_n!\,[n!(4-n)!]^{N_n}}
\]

ways. The denominator removes permutations of whole molecules and permutations of like ligands inside a molecule. The atomic factorials cancel, and the contribution of the set \(\{N_n\}\) is

\[
Q=\prod_n\frac{q_n^{N_n}}{N_n!}.
\]

At fixed \(T\) and \(\mathcal V\), equilibrium is the largest \(Q\), since the free energy is \(-kT\ln Q\). For large numbers \(\ln N!\approx N\ln N-N\), whose derivative is \(\ln N\). One forward reaction changes \(N_3\) and \(N_1\) by \(+1\) and \(N_2\) by \(-2\), so at the maximum

\[
0=\ln\frac{q_3}{N_3}+\ln\frac{q_1}{N_1}-2\ln\frac{q_2}{N_2}.
\]

Rearranged, this is \(N_3N_1/N_2^2=q_3q_1/q_2^2\). ∎

### Lemma 3: the configuration integral factorizes

*Under A2 and A3, \(Z_n=\mathcal V\,\Theta\,g_{\mathrm{Cl}}^{\,n}\,g_{\mathrm{Br}}^{\,4-n}\), with \(\Theta\) independent of \(n\).*

**Proof.** Measure the ligand positions from the Ti atom. This shift has unit Jacobian, and \(U\) does not depend on the position of Ti, whose integral gives \(\mathcal V\). For each ligand use polar coordinates, with volume element \(r_i^2\,dr_i\,d\Omega_i\). The exponential of the sum in A2 is a product, so

\[
Z_n=\mathcal V\prod_{i=1}^4\left[\int r_i^2e^{-u_{a_i}(r_i)/kT}dr_i\right]\int e^{-W/kT}\,d\Omega_1d\Omega_2d\Omega_3d\Omega_4 .
\]

Each square bracket depends only on the kind of ligand; call it \(g_{\mathrm{Cl}}\) or \(g_{\mathrm{Br}}\). The last integral is \(\Theta\), the same for every molecule. ∎

### Proof of the theorem

Insert Lemma 3 in Lemma 2 and collect the powers in \(q_3q_1/q_2^2\):

- \(\lambda_{\mathrm{Ti}}\), \(\mathcal V\) and \(\Theta\) each have the power \(1+1-2=0\);
- \(\lambda_{\mathrm{Cl}}g_{\mathrm{Cl}}\) has the power \(3+1-2\cdot2=0\);
- \(\lambda_{\mathrm{Br}}g_{\mathrm{Br}}\) has the power \(1+3-2\cdot2=0\).

The factorials remain. By Lemma 1, \(n!(4-n)!=2\sigma_n\), so

\[
K=\frac{(2!\,2!)^2}{(3!\,1!)(1!\,3!)}=\frac{(2\sigma_2)^2}{(2\sigma_3)(2\sigma_1)}=\frac{\sigma_2^2}{\sigma_3\sigma_1}=\frac49. \qquad ∎
\]

The factor 2 has a meaning of its own. Four labelled ligands can be arranged on a tetrahedron in two mirror-image ways that no rotation connects. Every molecule in the series has this factor, so it cancels.

## Remarks on the theorem

**Energy and entropy.** Since \(K\) does not depend on temperature, the standard reaction enthalpy is zero, and the constant is wholly entropic:

\[
\Delta S^\circ=R\ln\tfrac49=-6.742\ \mathrm{J/(mol\,K)} .
\]

The entropy falls because two TiCl2Br2 molecules have \(6\cdot6\) placements and the products have \(4\cdot4\). At 400 K, where \(RT=3.326\) kJ/mol,

\[
\Delta G^\circ=-RT\ln\tfrac49=2.697\ \mathrm{kJ/mol}.
\]

A positive \(\Delta G^\circ\) does not prevent the reaction. It means that with all partial pressures equal the net reaction would run towards TiCl2Br2.

**Masses do matter in the separate factors.** In the usual rigid-rotor, harmonic-oscillator form, \(q_n\) is a product of translation, rotation and vibration. With masses of 48, 35 and 79 u for Ti, Cl and Br, the molecular masses are 232 u for TiCl3Br, 320 u for TiClBr3 and 276 u for TiCl2Br2. The translational factor in \(K\) is therefore

\[
\left(\frac{232\cdot320}{276^2}\right)^{3/2}=0.9621 .
\]

For the model molecules of the example below, the rotational factor without symmetry numbers is 0.9732 and the classical vibrational factor is 1.0680. Their product is

\[
0.9621\cdot0.9732\cdot1.0680=1.000 .
\]

This is the cancellation of the theorem in another guise: the classical rotor-oscillator form is the Gaussian approximation to the same integral, in which \(g_{\mathrm{Cl}}\), \(g_{\mathrm{Br}}\) and \(\Theta\) take approximate values but cancel as before. To keep one of the three factors and drop the others would be an error.

**Isotopes.** A TiCl3Br molecule with two \(^{35}\)Cl and one \(^{37}\)Cl has \(\sigma=1\), not 3. The result survives if \(K\) refers to all isotopic species together. Give each isotope a weight \(\zeta\), proportional to its abundance. A species with symmetry number \(\sigma\) contributes the product of its weights divided by \(\sigma\). It also corresponds to \(12/\sigma\) labelled placements, so the sum over species is one twelfth of the sum over placements:

\[
\sum_{\text{species}}\frac{\prod\zeta}{\sigma}
=\frac1{12}\binom4n(\zeta_{35}+\zeta_{37})^n(\zeta_{79}+\zeta_{81})^{4-n}.
\]

The brackets cancel in \(K\) and the binomials give \(16/36\). An explicit enumeration, with mirror images counted separately, finds 8, 10 and 8 species for \(n=1,2,3\). With rough abundances of 3/4 and 1/4 for Cl and 1/2 each for Br, it returns \(K=0.4444\).

**Another member of the family.** The same proof applies to \(2\,\mathrm{TiCl_3Br}\rightleftharpoons\mathrm{TiCl_4}+\mathrm{TiCl_2Br_2}\) and gives

\[
K'=\frac{\sigma_3^2}{\sigma_4\sigma_2}=\frac{9}{12\cdot2}=\frac38 .
\]

## Example: a precursor vapour at 400 K and 1 Torr

Start with pure TiCl2Br2 at 1 Torr and hold temperature and volume fixed. If only the reaction of the theorem could run, let \(y\) be the pressure, in Torr, of each product. Then \(1-2y\) is left, and

\[
\frac{y^2}{(1-2y)^2}=\frac49
\;\Rightarrow\;\frac{y}{1-2y}=\frac23
\;\Rightarrow\;3y=2-4y
\;\Rightarrow\;y=\frac27 .
\]

The positive root is taken because both pressures are positive. Each product has 0.286 Torr, and 0.429 Torr of TiCl2Br2 remains.

If ligands can be exchanged between any two molecules, TiCl4 and TiBr4 form as well. Let \(x_n\) now be the equilibrium fractions. Each reaction between neighbours gives \(x_{n+1}x_{n-1}/x_n^2=\sigma_n^2/(\sigma_{n+1}\sigma_{n-1})\). Thus \(t_n=\sigma_nx_n\) obeys \(t_{n+1}/t_n=t_n/t_{n-1}\). This common ratio, \(z\), gives \(x_n\propto z^n/\sigma_n\propto\binom4nz^n\). The sum of \(\binom4nz^n\) is \((1+z)^4\), so the mean number of Cl atoms is

\[
z\frac{d}{dz}\ln(1+z)^4=\frac{4z}{1+z}.
\]

It must equal 2, hence \(z=1\), and the fractions are \(1:4:6:4:1\) over 16:

| Molecule | Pressure (Torr) |
|---|---|
| TiCl4, TiBr4 | 0.0625 each |
| TiCl3Br, TiClBr3 | 0.2500 each |
| TiCl2Br2 | 0.3750 |

A numerical minimization of the Gibbs energy gives the same composition. The mixture differs from the first one, but \(0.25^2/0.375^2=0.444\) again. The constant fixes a ratio; the composition depends also on which other reactions are open.

## How far the assumptions carry

The corrections below are sized one at a time, with everything else held fixed. The model has bond lengths of 0.22 nm (Ti–Cl) and 0.23 nm (Ti–Br), stretching constants of 270 and 220 N/m, and a bending constant of 2.7 eV/rad² for every ligand pair. These are rough typical values. The percentages are relative to 4/9.

**Quantum vibration.** The model vibrations lie between 78 and 516 cm⁻¹, and for the stiffest of them \(\hbar\omega\) exceeds \(kT\) at 400 K. Yet quantum vibration, zero-point energy included, changes \(K\) by only +0.0003 %. To see why, put \(v=\hbar\omega/kT\) and expand the logarithm of the oscillator factor:

\[
-\ln\!\left(2\sinh\frac v2\right)=-\ln v-\frac{v^2}{24}+\dots
\]

The first term is the classical one. The second needs the sum of \(\omega^2\) over all modes, which equals the sum of the diagonal Cartesian force constants, each divided by the mass of its atom. A ligand of kind \(a\) contributes an amount fixed by its own stretch, bond length and mass, and such amounts cancel between the two sides. A remainder comes from the Ti atom, where each bend couples two ligands through \(1/(r_ir_j)\); with bending constant \(\kappa\) and \(\cos\theta=-\tfrac13\) for the tetrahedral angle, each bend gives a coupling term \(2\kappa/(3m_{\mathrm{Ti}}r_ir_j)\). Products minus reactants have one more Cl–Cl pair, one more Br–Br pair and two fewer mixed pairs, so the remainder is \((2\kappa/3m_{\mathrm{Ti}})(1/r_{\mathrm{Cl}}-1/r_{\mathrm{Br}})^2\), which is small because the bond lengths are close. Taken alone, it lowers \(K\) by about 0.0002 %. The computed change is a rise, so the higher terms of the expansion, also very small in total here, outweigh it.

**Bending that depends on the pair.** This violates A2. As a trial, let Cl–Ti–Br bends be 5 % stiffer than the others. Then \(K=0.463\), a rise of 4.1 %. The size can be derived. The eight ligand angles less three rotations leave five bending motions, with mean potential energy \(\tfrac52kT\). With equal constants the six bends share it equally, \(\tfrac5{12}kT\) each, so stiffening one bend by a factor \(f\) close to 1 changes \(\ln\Theta\) by \(-\tfrac5{12}\ln f\). TiCl2Br2 has four mixed pairs and each product has three, so

\[
\Delta\ln K\approx-\tfrac5{12}(3+3-2\cdot4)\ln1.05=\tfrac56\ln1.05=0.041 .
\]

The stiffer bends confine the reactants more than the products.

**Exchange energy.** If the products lie higher than the reactants by \(\Delta E\) per mole of reaction, \(K\) is multiplied by \(e^{-\Delta E/RT}\). A Hartree–Fock calculation in the LANL2DZ basis, at the fixed model geometries, gives \(\Delta E=+0.34\) kJ/mol, hence

\[
K=\frac49\,e^{-0.344/3.326}=0.40 ,
\]

a fall of about 10 %. The calculation leaves out electron correlation, relaxation of the geometries and polarization functions on the halogens. These omissions change the result by several times its own size. With one set of d functions added to the halogens, \(\Delta E\) becomes +0.65 kJ/mol in Hartree–Fock and −0.29 kJ/mol in MP2. With bond lengths of 0.217 and 0.233 nm in that basis it becomes −0.01 and −1.07 kJ/mol. The change in \(K\) thus ranges from about −18 % to +38 %, so neither the sign nor the magnitude of \(\Delta E\) should be relied on. The calculation does show how sensitive the constant is: an energy of about a tenth of \(RT\) outweighs the other two corrections sized here.

**Real precursor lines.** TiCl4 can serve as a vapour source for titanium-containing films, and about 400 K and 1 Torr are plausible conditions for a heated, low-pressure supply line. For a vapour of mixed chlorides and bromides in such a line, both the exchange energy and any dependence of the bending on the ligand pair can matter. The rough calculations put the effect of the first anywhere between about −18 % and +38 % of \(K\), depending on basis, correlation and geometry, and settle neither its direction nor its true size, and the 5 % stiffening used for the second was only a trial value. A quantitative prediction needs accurate values for both. Equilibrium itself is a further condition. Symmetry numbers say nothing about the rate of halide exchange, and a gas that passes quickly through the line, or reacts at a surface, may keep a composition far from the one in the table. That departure depends on rates and is not sized here.

The numerical output below lists the values used in the example.

## Table of computed values

```
temperature: 400 K; pressure: 1.0 Torr
bond lengths Ti-Cl, Ti-Br: 0.22, 0.23 nm
stretch constants Ti-Cl, Ti-Br: 270, 220 N/m
bend constant: 2.7 eV/rad^2
masses Ti, Cl, Br: 48.0 35.0 79.0 u
symmetry number of TiBr4: 12
symmetry number of TiClBr3: 3
symmetry number of TiCl2Br2: 2
symmetry number of TiCl3Br: 3
symmetry number of TiCl4: 12
K from symmetry numbers: 0.444444
arrangements with 2+2 Cl: 36; with 3+1 Cl: 16
isotopic species of TiClBr3, TiCl2Br2, TiCl3Br: 8 10 8
K summed over isotopic species: 0.444444
TiClBr3 model vibrations: 78 to 499 cm^-1
TiCl2Br2 model vibrations: 83 to 516 cm^-1
TiCl3Br model vibrations: 101 to 516 cm^-1
translational factor in K: 0.962121
rotational factor in K, sigma left out: 0.973152
classical vibrational factor in K: 1.068046
product of these three factors: 1.000000
K, classical model with sigma: 0.444444
reaction entropy: -6.742 J/(mol K)
reaction Gibbs energy: 2.697 kJ/mol
single reaction, from pure TiCl2Br2:
  TiCl2Br2 left: 0.4286 Torr
  TiCl3Br and TiClBr3, each: 0.2857 Torr
all redistributions, from pure TiCl2Br2:
  TiBr4: 0.0625 Torr
  TiClBr3: 0.2500 Torr
  TiCl2Br2: 0.3750 Torr
  TiCl3Br: 0.2500 Torr
  TiCl4: 0.0625 Torr
K from this five-species mixture: 0.4444
K with quantum vibrations: 0.444446 (change +0.0003 %)
K with Cl-Ti-Br bends 5 % stiffer: 0.4629 (change +4.15 %)
exchange energy, RHF/LANL2DZ: +0.344 kJ/mol
K with this exchange energy: 0.4007 (change -9.8 %)
thermal energy RT: 3.326 kJ/mol
exchange energy that lowers K by 10 %: 0.350 kJ/mol
```
